# The angle of maximum yield in the Yamamura sputtering form: a numerical check

```python
# Result under test: the relative sputtering yield per ion
#     y(q) = sec(q)^f * exp(-S*(sec(q) - 1)),   S > 0,
# has its only maximum at cos(q) = S/f when f > S, and at q = 0 when f <= S.
# q: angle of incidence from the surface normal; f, S: constants of the form.
# The recession rate along the normal of a tilted surface carries one more
# factor cos(q), and so peaks at cos(q) = S/(f-1) when f - 1 > S.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw


def rel_yield(q, f, S):
    """Relative yield per ion, straight from the definition; q in radians."""
    sec = 1.0 / np.cos(q)
    return sec**f * np.exp(-S * (sec - 1.0))


deg = np.degrees
rad = np.radians

# ---- Position and height of the maximum, by scanning the definition
scan = np.linspace(0.0, 89.9, 89901)          # degrees, spacing 0.001
for f, S in [(2.2, 0.8), (1.5, 0.8), (3.0, 0.5), (1.1, 1.0), (0.6, 0.2)]:
    values = rel_yield(rad(scan), f, S)
    best = np.argmax(values)
    assert abs(scan[best] - deg(np.arccos(S / f))) < 1.1e-3
    assert abs(values[best] / ((f / S)**f * np.exp(S - f)) - 1) < 1e-7
    turns = np.count_nonzero(np.diff(np.sign(np.diff(values[50:]))) < 0)
    assert turns == 1                          # a single interior maximum
for f, S in [(0.8, 2.2), (1.0, 1.1), (2.0, 2.0), (-0.5, 0.7)]:
    # for f = S the top is quartic, so rounding blurs it over about 0.02 degree
    assert scan[np.argmax(rel_yield(rad(scan), f, S))] < 0.05
assert np.argmax(rel_yield(rad(scan), 2.2, 0.0)) == len(scan) - 1

# ---- Behaviour near normal incidence, by symbolic series
t, fs, Ss = sp.symbols("t f S", positive=True)
log_yield = -fs * sp.log(sp.cos(t)) - Ss * (1 / sp.cos(t) - 1)
series = sp.expand(sp.series(log_yield, t, 0, 6).removeO())
assert sp.simplify(series.coeff(t, 2) - (fs - Ss) / 2) == 0
assert sp.simplify(series.coeff(t, 4) - (fs / 12 - 5 * Ss / 24)) == 0
assert sp.simplify(series.coeff(t, 4).subs(Ss, fs) + fs / 8) == 0

# ---- Example: argon ion milling of aluminium, round model parameters
f, S, Y0 = 2.2, 0.8, 1.0
energy_eV = 500.0
current_mA_cm2 = 0.5
density_g_cm3, molar_mass_g = 2.70, 26.98      # aluminium
q_peak = np.arccos(S / f)
height = (f / S)**f * np.exp(S - f)

# curvature of ln y at the peak, by finite differences
h = 1e-3
logs = np.log(rel_yield(q_peak + h * np.array([-1, 0, 1]), f, S))
curvature_fd = (logs[0] - 2 * logs[1] + logs[2]) / h**2
curvature = -f * np.tan(q_peak)**2
assert abs(curvature_fd / curvature - 1) < 1e-3

# half-height angles: Lambert function against root finding
arg = -2.0**(-1 / f) / np.e
u_low, u_high = -lambertw(arg, 0).real, -lambertw(arg, -1).real
assert height > 2
half_low, half_high = np.arccos(S / (f * u_low)), np.arccos(S / (f * u_high))


def above_half(q):
    return rel_yield(q, f, S) - height / 2


assert abs(brentq(above_half, 0.0, q_peak) - half_low) < 1e-8
assert abs(brentq(above_half, q_peak, rad(89.8)) - half_high) < 1e-8

# f and S recovered from a numerically found peak
found = minimize_scalar(lambda q: -rel_yield(q, f, S), bounds=(0.5, 1.5),
                        method="bounded", options={"xatol": 1e-10})
c = np.cos(found.x)
f_back = np.log(-found.fun) / (c - 1 - np.log(c))
S_back = f_back * c
assert abs(f_back - f) < 1e-5 and abs(S_back - S) < 1e-5

# ---- Recession of a tilted plane, measured geometrically.
# Ions fall vertically and evenly over the horizontal, so each column sinks by
# an amount proportional to y; recession is the shortest distance old to new.
columns = np.linspace(-1.5, 1.5, 6001)


def measured_recession(q, f, S):
    new_surface = -columns * np.tan(q) - rel_yield(q, f, S)
    return np.sqrt(np.min(columns**2 + new_surface**2))


tilts = np.arange(0.0, 80.0, 0.02)
measured = np.array([measured_recession(rad(a), f, S) for a in tilts])
q_rate = np.arccos(S / (f - 1))
rate_height = np.cos(q_rate) * rel_yield(q_rate, f, S)
# the column spacing limits the angle to about 0.02 degree
assert abs(tilts[np.argmax(measured)] - deg(q_rate)) < 0.05
assert abs(measured.max() / ((((f - 1) / S)**(f - 1)) * np.exp(S - f + 1))
           - 1) < 1e-5
flat_case = [measured_recession(rad(a), 1.5, 0.8) for a in tilts]
assert tilts[np.argmax(flat_case)] < 0.1       # here f > S but f - 1 < S

# ---- Rates in engineering units
flux = current_mA_cm2 * 1e-3 / const.e                     # ions/(cm2 s)
atom_density = density_g_cm3 * const.N_A / molar_mass_g    # atoms/cm3
rate0 = flux * Y0 / atom_density * 1e7 * 60                # nm/min
removed_at_peak = flux * Y0 * np.cos(q_peak) * height      # atoms/(cm2 s)

# ---- Neglected effects
corners = [deg(np.arccos(S * a / (f * b))) for a in (0.9, 1.1)
           for b in (0.9, 1.1)]

nodes, weights = np.polynomial.legendre.leggauss(80)
azimuth = np.arange(240) * 2 * np.pi / 240


def spread_yield(q, sigma):
    """Yield per striking ion for Gaussian tilts, sigma (rad) on each axis."""
    tilt = 2.5 * sigma * (nodes + 1)
    w = (weights * tilt * np.exp(-tilt**2 / (2 * sigma**2)))[:, None]
    mu = (np.cos(q) * np.cos(tilt)[:, None]
          + np.sin(q) * np.sin(tilt)[:, None] * np.cos(azimuth))
    hit = w * np.clip(mu, 0, None)
    local = rel_yield(np.arccos(np.clip(mu, 2e-3, 1)), f, S)
    return np.sum(hit * local) / np.sum(hit)


def spread_peak(sigma_deg):
    s = rad(sigma_deg)
    r = minimize_scalar(lambda q: -spread_yield(q, s),
                        bounds=(rad(30), rad(85)), method="bounded")
    return deg(r.x), -r.fun / spread_yield(0.0, s)


rng = np.random.default_rng(7)
for sigma_deg, q_deg in [(5.0, 65.0), (10.0, 60.0)]:
    a, b = rng.normal(0, rad(sigma_deg), (2, 400000))
    tilt = np.hypot(a, b)
    mu = np.cos(rad(q_deg)) * np.cos(tilt) \
        + np.sin(rad(q_deg)) * np.sin(tilt) * a / tilt
    mu = mu[mu > 2e-3]
    sampled = np.sum(mu * rel_yield(np.arccos(mu), f, S)) / np.sum(mu)
    assert abs(sampled / spread_yield(rad(q_deg), rad(sigma_deg)) - 1) < 3e-3
assert abs(spread_peak(0.1)[0] - deg(q_peak)) < 0.02
beam_sigma, rough_sigma = 5.0, 10.0
beam_angle, beam_height = spread_peak(beam_sigma)
rough_angle, rough_height = spread_peak(rough_sigma)

attraction_eV = 2.0   # energy gained along the normal before impact
cos2_far = ((energy_eV + attraction_eV) * np.cos(q_peak)**2
            - attraction_eV) / energy_eV
bend_shift = deg(np.arccos(np.sqrt(cos2_far))) - deg(q_peak)

pressure_Torr, temperature_K = 1e-7, 300.0
mass_O2 = 32.0 * const.atomic_mass
gas_flux = pressure_Torr * const.torr / np.sqrt(
    2 * np.pi * mass_O2 * const.k * temperature_K) * 1e-4  # per cm2 s
oxygen_ratio = 2 * gas_flux / removed_at_peak
oxide_nm, oxide_rate_ratio = 3.0, 0.2
oxide_time = oxide_nm / (oxide_rate_ratio * rate0 / 60)
heat = energy_eV * current_mA_cm2 * 1e-3                   # W/cm2
contact = 0.02                                             # W/(cm2 K)

# ---- Output
print("INPUTS (round model values)")
print(f"f = {f:.1f}, S = {S:.1f}, normal yield Y0 = {Y0:.1f} atoms/ion")
print(f"ion energy = {energy_eV:.0f} eV")
print(f"current density = {current_mA_cm2:.1f} mA/cm2")
print(f"Al density = {density_g_cm3:.2f} g/cm3")
print(f"Al molar mass = {molar_mass_g:.2f} g/mol")
print("YIELD PER ION")
print(f"cosine at peak S/f = {S / f:.4f}")
print(f"secant at peak f/S = {f / S:.3f}")
print(f"peak angle, formula = {deg(q_peak):.2f} deg")
print(f"peak angle, numerical search = {deg(found.x):.2f} deg")
print(f"peak height relative to normal = {height:.3f}")
print(f"curvature of ln y, formula = {curvature:.3f} per rad2")
print(f"curvature, finite difference = {curvature_fd:.3f} per rad2")
print(f"half-height angles = {deg(half_low):.2f}, {deg(half_high):.2f} deg")
print(f"f, S recovered from peak = {f_back:.4f}, {S_back:.4f}")
for a in (30, 45, 60, 80, 85):
    print(f"relative yield at {a} deg = {rel_yield(rad(a), f, S):.3f}")
print("RECESSION RATE")
print(f"cosine at rate peak S/(f-1) = {S / (f - 1):.4f}")
print(f"rate peak angle, formula = {deg(q_rate):.2f} deg")
print(f"rate peak angle, measured = {tilts[np.argmax(measured)]:.2f} deg")
print(f"rate peak height relative to normal = {rate_height:.4f}")
print(f"ion flux = {flux:.3e} ions/(cm2 s)")
print(f"Al atom density = {atom_density:.3e} atoms/cm3")
print(f"rate at normal incidence = {rate0:.1f} nm/min")
print(f"highest rate along normal = {rate0 * rate_height:.1f} nm/min")
print(f"at yield peak, along normal = "
      f"{rate0 * height * np.cos(q_peak):.1f} nm/min")
print(f"at yield peak, along beam = {rate0 * height:.1f} nm/min")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"peak range, f and S off by 10% = "
      f"{min(corners):.1f} to {max(corners):.1f} deg")
print(f"beam spread {beam_sigma:.0f} deg per axis: peak at "
      f"{beam_angle:.1f} deg, height {beam_height:.2f}")
print(f"roughness {rough_sigma:.0f} deg per axis: peak at "
      f"{rough_angle:.1f} deg, height {rough_height:.2f}")
print(f"surface attraction {attraction_eV:.0f} eV: "
      f"peak shift = {bend_shift:+.2f} deg")
print(f"O2 pressure = {pressure_Torr:.0e} Torr at {temperature_K:.0f} K")
print(f"O2 arrival = {gas_flux:.2e} molecules/(cm2 s)")
print(f"Al removal at yield peak = {removed_at_peak:.2e} atoms/(cm2 s)")
print(f"O atoms arriving per Al removed = {oxygen_ratio:.3f}")
print(f"native oxide {oxide_nm:.0f} nm at {oxide_rate_ratio:.1f} of Al rate: "
      f"{oxide_time:.0f} s")
print(f"heat load at normal incidence = {heat:.2f} W/cm2")
print(f"temperature rise at {contact:.2f} W/(cm2 K) = {heat / contact:.1f} K")
print("every check passed")
```

Output:

```
INPUTS (round model values)
f = 2.2, S = 0.8, normal yield Y0 = 1.0 atoms/ion
ion energy = 500 eV
current density = 0.5 mA/cm2
Al density = 2.70 g/cm3
Al molar mass = 26.98 g/mol
YIELD PER ION
cosine at peak S/f = 0.3636
secant at peak f/S = 2.750
peak angle, formula = 68.68 deg
peak angle, numerical search = 68.68 deg
peak height relative to normal = 2.283
curvature of ln y, formula = -14.437 per rad2
curvature, finite difference = -14.438 per rad2
half-height angles = 24.87, 79.61 deg
f, S recovered from peak = 2.2000, 0.8000
relative yield at 30 deg = 1.213
relative yield at 45 deg = 1.539
relative yield at 60 deg = 2.065
relative yield at 80 deg = 1.046
relative yield at 85 deg = 0.049
RECESSION RATE
cosine at rate peak S/(f-1) = 0.6667
rate peak angle, formula = 48.19 deg
rate peak angle, measured = 48.18 deg
rate peak height relative to normal = 1.0904
ion flux = 3.121e+15 ions/(cm2 s)
Al atom density = 6.027e+22 atoms/cm3
rate at normal incidence = 31.1 nm/min
highest rate along normal = 33.9 nm/min
at yield peak, along normal = 25.8 nm/min
at yield peak, along beam = 70.9 nm/min
NEGLECTED EFFECTS (rough inputs)
peak range, f and S off by 10% = 63.6 to 72.7 deg
beam spread 5 deg per axis: peak at 67.6 deg, height 2.15
roughness 10 deg per axis: peak at 67.4 deg, height 1.91
surface attraction 2 eV: peak shift = +0.30 deg
O2 pressure = 1e-07 Torr at 300 K
O2 arrival = 3.59e+13 molecules/(cm2 s)
Al removal at yield peak = 2.59e+15 atoms/(cm2 s)
O atoms arriving per Al removed = 0.028
native oxide 3 nm at 0.2 of Al rate: 29 s
heat load at normal incidence = 0.25 W/cm2
temperature rise at 0.02 W/(cm2 K) = 12.5 K
every check passed
```
